# Tunnelling mass along [111] in the six Delta valleys of silicon: a program that tests the result

```python
# Result under test: for silicon Delta valleys (masses ml along the valley axis,
# mt across it), tunnelling along [111] at fixed real transverse wave vector q
# has the mass m = 3 ml mt/(mt + 2 ml) in all six valleys.
# kappa: decay constant; E_t: lowest valley energy at given q; V0, L: barrier
# height and length. Internal units are atomic units; k is measured from the
# valley minimum. A hard-wall [111] wire has instead the mass (ml + 2 mt)/3.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9      # nm
ml, mt = 0.916, 0.19
m111 = 3 * ml * mt / (mt + 2 * ml)
m_wire = (ml + 2 * mt) / 3
m_side = (mt + 2 * ml) / 3

V0_eV, E_eV, L_nm, temperature, doping = 0.25, 0.05, 5.0, 300.0, 1e20
q_nm = 0.3
V0, E, L = V0_eV / HARTREE, E_eV / HARTREE, L_nm / BOHR
depth = V0 - E
kT = sc.k * temperature / sc.e / HARTREE


def unit(v):
    v = np.array(v, float)
    return v / np.linalg.norm(v)


def valley_energy(k, axis):
    along = k @ axis
    return along**2 / (2 * ml) + (k @ k - along**2) / (2 * mt)


def line_coefficients(q, n, axis):
    """Energy on the line q + s n as a2 s^2 + a1 s + a0, from sampled values."""
    plus, zero, minus = [valley_energy(q + s * n, axis) for s in (1, 0, -1)]
    return (plus + minus) / 2 - zero, (plus - minus) / 2, zero


def evanescent(q, n, axis, below):
    """Band bottom on the line, and complex s at an energy 'below' under it."""
    bottom = minimize_scalar(lambda s: valley_energy(q + s * n, axis)).fun
    a2, a1, a0 = line_coefficients(q, n, axis)
    roots = np.roots([a2, a1, a0 - bottom + below])
    return bottom, roots[np.argmax(roots.imag)]


def transmission(e, height, length, mass):
    kappa = np.sqrt(2 * mass * (height - e) + 0j)
    ratio = height**2 * np.sinh(kappa * length)**2 / (4 * e * (height - e))
    return 1 / (1 + ratio.real)


def lattice_transmission(coefficients, energy, height, length, steps=4000):
    """Scattering on a grid, keeping the term linear in momentum."""
    a2, a1, a0 = coefficients
    h = length / steps
    up = -a2 / h**2 - 1j * a1 / (2 * h)
    down = np.conj(up)
    site = 2 * a2 / h**2 + a0
    lam = np.roots([up, site - energy, down])
    velocity = -2 * (up * lam).imag
    right, left = lam[np.argmax(velocity)], lam[np.argmin(velocity)]
    current, following = 1.0 + 0j, right
    for v in [0.0] + [height] * steps + [0.0]:
        previous = ((energy - site - v) * current - up * following) / down
        current, following = previous, current
    incident = (following - left * current) / (right - left)
    return 1 / abs(incident)**2


n111 = unit([1, 1, 1])
axes = [s * np.eye(3)[i] for i in range(3) for s in (1, -1)]

# Mass, transverse energy and phase shift in six valleys for several q.
rng = np.random.default_rng(3)
masses = []
for trial in range(4):
    q = rng.normal(size=3) * 0.03
    q -= (q @ n111) * n111
    for axis in axes:
        bottom, s = evanescent(q, n111, axis, depth)
        masses.append(s.imag**2 / (2 * depth))
        u = unit(axis - (axis @ n111) * n111)
        v = np.cross(n111, u)
        E_t = (q @ u)**2 / (2 * m_side) + (q @ v)**2 / (2 * mt)
        assert abs(bottom - E_t) < 1e-9
        shift = -m111 * (1/ml - 1/mt) * (n111 @ axis) * (q @ axis)
        assert abs(s.real - shift) < 1e-8
masses = np.array(masses)
assert np.max(abs(masses - m111)) < 1e-5
assert abs(m111 - 0.258) < 5e-4


def mass_list(direction):
    n = unit(direction)
    return [evanescent(np.zeros(3), n, a, depth)[1].imag**2 / (2 * depth)
            for a in axes[::2]]


m100, m110 = mass_list([1, 0, 0]), mass_list([1, 1, 0])
assert np.ptp(m100) > 0.1 and np.ptp(m110) > 0.1

# Full scattering with the cross term against the one-mass formula.
q_example = q_nm * BOHR * unit([1, -1, 0])
valley_rows, worst = [], 0.0
for axis in axes[::2]:
    bottom, s = evanescent(q_example, n111, axis, depth)
    numeric = lattice_transmission(line_coefficients(q_example, n111, axis),
                                   E, V0, L)
    formula = transmission(E - bottom, V0, L, m111)
    worst = max(worst, abs(numeric / formula - 1))
    kappa_q = np.sqrt(2 * m111 * (V0 + bottom - E))
    valley_rows.append((bottom * HARTREE, s.real / BOHR,
                        kappa_q / BOHR, numeric))
assert worst < 1e-3      # grid error, second order in the spacing

# Hard-wall strip at imaginary wave vector along [111]: it has the wire mass
# when its walls are normal to u of the valley treated, as here.
kappa = np.sqrt(2 * m111 * depth)
axis = axes[4]
u = unit(axis - (axis @ n111) * n111)
w_nn, w_uu = 2 * valley_energy(n111, axis), 2 * valley_energy(u, axis)
w_nu = (valley_energy(n111 + u, axis) - valley_energy(n111, axis)
        - valley_energy(u, axis))
points, width_nm = 300, 4.0
h = width_nm / BOHR / (points + 1)
second = (np.eye(points, k=1) + np.eye(points, k=-1) - 2*np.eye(points)) / h**2
first = (np.eye(points, k=1) - np.eye(points, k=-1)) / (2 * h)


def strip_level(decay):
    matrix = (-w_uu * second + 2 * decay * w_nu * first) / 2
    return np.min(np.linalg.eigvals(matrix).real) - w_nn * decay**2 / 2


wire_numeric = kappa**2 / (2 * (strip_level(0.0) - strip_level(kappa)))
assert abs(wire_numeric / m_wire - 1) < 3e-3

# Nonparabolicity: two-band model around X, minimum at k0 from X.
lattice_nm, k0_fraction = 0.543, 0.15
k0 = k0_fraction * 2 * np.pi / (lattice_nm / BOHR)
s = np.poly1d([1.0, 0.0])
kz = s * (1 / np.sqrt(3)) + k0
P = kz**2 * (1/(2*ml)) + s**2 * (1/(3*mt)) + k0**2 / (2*ml)
R = kz**2 * (k0/ml)**2 + (s**2 * ((1/mt - 1) / 3))**2
depths = np.linspace(0.001 / HARTREE, depth, 400)
root = 1j * np.sqrt(2 * m111 * depths[0])
two_band = []
for d in depths:
    candidates = ((P + d)**2 - R).roots
    root = candidates[np.argmin(abs(candidates - root))]
    assert abs(P(root) - np.sqrt(R(root) + 0j) + d) < 1e-9
    two_band.append(root.imag**2 / (2 * d))
assert abs(two_band[0] / m111 - 1) < 5e-3
kappa_two_band = root.imag

# Other barrier shapes: WKB exponent 2 * integral of kappa.
half = L / 2 * np.sqrt(depth / V0)
smooth = 2 * quad(lambda x: np.sqrt(max(0.0, 2 * m111 * (
    V0 * (1 - (2*x/L)**2) - E))), -half, half)[0]
assert abs(smooth / (np.pi * kappa * half) - 1) < 1e-5
drop_eV = 0.1
tilted = 2 * quad(lambda x: np.sqrt(2 * m111 * (
    depth - drop_eV / HARTREE * x / L)), 0, L)[0]

# Thermal current with a degenerate source.
m_dos = (ml * mt**2)**(1/3)
Nc = 12 * (m_dos * kT / (2 * np.pi))**1.5
density = doping * (BOHR * 1e-7)**3


def fermi_half(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda x: np.sqrt(x) / (1 + np.exp(x - eta)), 0, 60)[0]


eta = brentq(lambda t: Nc * fermi_half(t) - density, -5, 20)
top_energy = 1.0 / HARTREE
grid = (np.arange(20000) + 0.5) * top_energy / 20000


def tunnel_share(length, degenerate=True):
    x = grid / kT
    supply = np.log1p(np.exp(eta - x)) if degenerate else np.exp(-x)
    flow = supply * transmission(grid, V0, length, m111)
    return flow[grid < V0].sum() / flow.sum()


half_length = brentq(lambda z: tunnel_share(z / BOHR) - 0.5, 1.0, 10.0)
T_main = transmission(E, V0, L, m111)

print(f"masses ml, mt: {ml}, {mt} m_e")
print(f"[111] mass, formula: {m111:.5f} m_e")
print(f"[111] mass, 24 complex roots: {masses.min():.5f} to "
      f"{masses.max():.5f} m_e")
print("[100] masses, valleys x y z:", np.round(m100, 4), "m_e")
print("[110] masses, valleys x y z:", np.round(m110, 4), "m_e")
print(f"transverse masses for [111]: {mt:.3f}, {m_side:.3f} m_e")
print(f"barrier {V0_eV} eV, electron {E_eV} eV, length {L_nm} nm")
print(f"depth below barrier top: {depth * HARTREE:.3f} eV")
print(f"kappa at q=0: {kappa / BOHR:.4f} 1/nm = "
      f"{kappa / BOHR / 10:.5f} 1/angstrom")
print(f"exponent 2 kappa L: {2 * kappa * L:.3f}")
print(f"exp(-2 kappa L): {np.exp(-2 * kappa * L):.3e}")
print(f"transmission [111], q=0: {T_main:.3e}")
for mass in (mt, ml):
    print(f"transmission [100], mass {mass}: "
          f"{transmission(E, V0, L, mass):.3e}")
print(f"second case: q = {q_nm} 1/nm along [1-10]")
for name, row in zip("xyz", valley_rows):
    print(f"valley {name}: E_t {row[0]:.5f} eV, Re s {row[1]:.4f} 1/nm, "
          f"kappa {row[2]:.4f} 1/nm, T {row[3]:.3e}")
print(f"largest relative gap, lattice T to formula: {worst:.1e}")
print(f"wire mass: formula {m_wire:.4f}, strip {wire_numeric:.4f} m_e")
print(f"strip width in that test: {width_nm} nm")
print(f"transmission with wire mass: {transmission(E, V0, L, m_wire):.3e}")
print(f"two-band input: a {lattice_nm} nm, k0 {k0_fraction} x 2pi/a")
print(f"two-band mass at 0.001 eV depth: {two_band[0]:.4f} m_e")
print(f"two-band mass at full depth: {two_band[-1]:.4f} m_e")
print(f"two-band kappa: {kappa_two_band / BOHR:.4f} 1/nm")
print(f"two-band factor on exp(-2 kappa L): "
      f"{np.exp(2 * (kappa - kappa_two_band) * L):.3f}")
print(f"parabolic barrier: exponent {smooth:.3f}, "
      f"factor {np.exp(2 * kappa * L - smooth):.2f}")
print(f"tilt {drop_eV} eV over L ({drop_eV / L_nm * 10:.2f} MV/cm): "
      f"exponent {tilted:.3f}, factor {np.exp(2 * kappa * L - tilted):.2f}")
print(f"temperature {temperature:.0f} K, kT {kT * HARTREE:.5f} eV")
print(f"source doping {doping:.1e} cm^-3, Fermi level above band edge "
      f"{eta * kT * HARTREE:.4f} eV")
print(f"tunnel share of current, degenerate source: {tunnel_share(L):.4f}")
print(f"tunnel share of current, Boltzmann source: "
      f"{tunnel_share(L, False):.4f}")
print(f"length for half the current by tunnelling: {half_length:.3f} nm")
print("all good")
```

Printed output:

```
masses ml, mt: 0.916, 0.19 m_e
[111] mass, formula: 0.25822 m_e
[111] mass, 24 complex roots: 0.25822 to 0.25822 m_e
[100] masses, valleys x y z: [0.916 0.19  0.19 ] m_e
[110] masses, valleys x y z: [0.3147 0.3147 0.19  ] m_e
transverse masses for [111]: 0.190, 0.674 m_e
barrier 0.25 eV, electron 0.05 eV, length 5.0 nm
depth below barrier top: 0.200 eV
kappa at q=0: 1.1643 1/nm = 0.11643 1/angstrom
exponent 2 kappa L: 11.643
exp(-2 kappa L): 8.784e-06
transmission [111], q=0: 2.249e-05
transmission [100], mass 0.19: 1.178e-04
transmission [100], mass 0.916: 7.673e-10
second case: q = 0.3 1/nm along [1-10]
valley x: E_t 0.00833 eV, Re s 0.1319 1/nm, kappa 1.1882 1/nm, T 1.536e-05
valley y: E_t 0.00833 eV, Re s -0.1319 1/nm, kappa 1.1882 1/nm, T 1.536e-05
valley z: E_t 0.01805 eV, Re s -0.0000 1/nm, kappa 1.2156 1/nm, T 9.371e-06
largest relative gap, lattice T to formula: 1.7e-06
wire mass: formula 0.4320, strip 0.4320 m_e
strip width in that test: 4.0 nm
transmission with wire mass: 7.383e-07
two-band input: a 0.543 nm, k0 0.15 x 2pi/a
two-band mass at 0.001 eV depth: 0.2579 m_e
two-band mass at full depth: 0.2221 m_e
two-band kappa: 1.0799 1/nm
two-band factor on exp(-2 kappa L): 2.325
parabolic barrier: exponent 8.179, factor 31.94
tilt 0.1 eV over L (0.20 MV/cm): exponent 10.035, factor 4.99
temperature 300 K, kT 0.02585 eV
source doping 1.0e+20 cm^-3, Fermi level above band edge 0.0653 eV
tunnel share of current, degenerate source: 0.5220
tunnel share of current, Boltzmann source: 0.5603
length for half the current by tunnelling: 5.054 nm
all good
```
